# Can Diffraction Intensities Tell an Up Domain from a Down Domain?: a program that tests the result

```python
"""Polarization sign in diffraction: result under test.
A real scattering density and its inversion image have equal single-scattering
intensities. The sign appears through unequal absorptive phases of the atoms,
through a coherent reference that stays fixed, or through multiple scattering.
F(q) = sum_j f_j exp(+i q.r_j), f = f0 + f1 + i f2, f2 > 0 for absorption.
'up' / 'down' (state +1 / -1): polarization along +c / -c. Lengths in nm.
contrast = (I_up - I_down) / (I_up + I_down).
The cell is a model ABO3 perovskite with Gaussian atoms and rough parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import erfc

a, c = 0.39, 0.41
volume = a * a * c
# Site order: A, B, apical O, two equatorial O
Z = np.array([82., 22., 8., 8., 8.])
width = np.array([0.018, 0.022, 0.028, 0.028, 0.028])
x = np.array([0., .5, .5, .5, 0.])
y = np.array([0., .5, .5, 0., .5])
z_parent = np.array([0., .5, 0., .5, .5])
shift = np.array([0., -.04, -.10, -.10, -.10])
f1 = np.array([-4., 0., 0., 0., 0.])
f2 = np.array([8., 2., 0., 0., 0.])
born_charge = np.array([4., 7., -6., -2.5, -2.5])
thermal_rms = np.array([.012, .008, .009, .009, .009])
r_e = sc.physical_constants['classical electron radius'][0] * 1e9
energy_keV = 8.0
wavelength = sc.h * sc.c / (energy_keV * 1e3 * sc.e) * 1e9


def contrast(up, down):
    return (up - down) / (up + down)


def q_length(hkl):
    h, k, l = hkl
    return 2 * np.pi * np.sqrt((h / a)**2 + (k / a)**2 + (l / c)**2)


def f_zero(q):
    return Z * np.exp(-(q * width)**2 / 2)


def structure_factor(hkl, state=1.0, real_shift=f1, absorptive=f2, rms=0.0):
    q = q_length(hkl)
    f = f_zero(q) + real_shift + 1j * absorptive
    f = f * np.exp(-(q * rms)**2 / 2)
    h, k, l = hkl
    z = z_parent + state * shift
    return np.sum(f * np.exp(2j * np.pi * (h * x + k * y + l * z)))


def intensity(*args, **kwargs):
    return abs(structure_factor(*args, **kwargs))**2


# --- Density quadrature: structure factors and equality of the two domains
n_grid = 32
grid = np.arange(n_grid) / n_grid


def periodic_gaussian(centre, sigma, length):
    d = (grid[:, None] - centre - np.arange(-3, 4)[None, :]) * length
    g = np.exp(-d**2 / (2 * sigma**2)).sum(axis=1)
    return g / (np.sqrt(2 * np.pi) * sigma)


def density(z, bond_z=None):
    sites = list(zip(Z, width, x, y, z))
    if bond_z is not None:
        sites.append((0.5, 0.04, 0.5, 0.5, bond_z))
    rho = np.zeros((n_grid,) * 3)
    for charge, s, xs, ys, zs in sites:
        rho += charge * np.einsum('i,j,k->ijk', periodic_gaussian(xs, s, a),
                                  periodic_gaussian(ys, s, a),
                                  periodic_gaussian(zs, s, c))
    return rho


def density_transform(rho, hkl):
    px, py, pz = [np.exp(2j * np.pi * m * grid) for m in hkl]
    return np.einsum('ijk,i,j,k->', rho, px, py, pz,
                     optimize=True) * volume / n_grid**3


reflections = [(0, 0, 1), (0, 0, 2), (0, 0, 3), (1, 0, 1), (1, 1, 2), (2, 1, 3)]
rho_plain = density(z_parent + shift)
rho_up = density(z_parent + shift, -0.30)
rho_down = density(z_parent - shift, +0.30)
shift_partial = shift.copy()
shift_partial[1] *= -1
rho_partial = density(z_parent + shift_partial, -0.30)
partial_contrast = []
for hkl in reflections:
    minus = tuple(-m for m in hkl)
    direct = density_transform(rho_plain, hkl)
    assert abs(direct - structure_factor(hkl, 1, 0, 0)) < 1e-8
    i_up = abs(density_transform(rho_up, hkl))**2
    i_minus = abs(density_transform(rho_up, minus))**2
    i_down = abs(density_transform(rho_down, hkl))**2
    assert np.isclose(i_up, i_minus, rtol=1e-9)
    assert np.isclose(i_up, i_down, rtol=1e-9)
    i_part = abs(density_transform(rho_partial, hkl))**2
    partial_contrast.append(abs(contrast(i_up, i_part)))
assert max(partial_contrast) > 0.01

# --- Unequal absorptive phases: direct intensities against the pair formula
for hkl in reflections:
    q = q_length(hkl)
    R = f_zero(q) + f1
    phase = 2 * np.pi * (hkl[0] * x + hkl[1] * y
                         + hkl[2] * (z_parent + shift))
    pair_sum = sum(4 * (R[k] * f2[j] - R[j] * f2[k])
                   * np.sin(phase[k] - phase[j])
                   for j in range(5) for k in range(j + 1, 5))
    difference = intensity(hkl) - intensity(hkl, -1)
    assert np.isclose(difference, pair_sum, rtol=1e-9, atol=1e-7)
    assert np.isclose(intensity(hkl, 1, f1, 0), intensity(hkl, -1, f1, 0))
    common = 0.1 * R
    assert np.isclose(intensity(hkl, 1, f1, common),
                      intensity(hkl, -1, f1, common))
for hkl in [(1, 0, 0), (1, 1, 0), (2, 1, 0)]:
    assert np.isclose(intensity(hkl), intensity(hkl, -1))

# --- Sign rule from the time domain: damped oscillator at 0, free charge at
# +d or -d; wave runs toward -z, detector at +z; light speed and frequency = 1
omega_0, damping, d_pair = 0.8, 0.3, 0.4
times = 130 + np.arange(800) * 8 * np.pi / 800
motion = solve_ivp(lambda t, s: [s[1], np.cos(t) - damping * s[1]
                                 - omega_0**2 * s[0]],
                   (0, times[-1] + 0.1), [0, 0], t_eval=times,
                   method='DOP853', rtol=1e-10, atol=1e-12)
position, velocity = motion.y
acceleration = np.cos(times) - damping * velocity - omega_0**2 * position
f2_from_power = 2 * np.mean(np.cos(times) * velocity)
i_pair = [2 * np.mean((acceleration + np.cos(times + 2 * s * d_pair))**2)
          for s in (1, -1)]
assert f2_from_power > 0
assert np.isclose(i_pair[0] - i_pair[1],
                  4 * f2_from_power * np.sin(2 * d_pair), rtol=1e-6)

# --- Coherent mixture of up and down cells on one lattice, real scattering
for l in (1, 2, 3):
    F_up = structure_factor((0, 0, l), 1, 0, 0)
    for n_up in (3, 5):
        states = [1] * n_up + [-1] * (8 - n_up)
        total = sum(structure_factor((0, 0, l), s, 0, 0) for s in states) / 8
        frac = n_up / 8
        law = abs(F_up)**2 * (1 - 4 * frac * (1 - frac)
                              * np.sin(np.angle(F_up))**2)
        assert np.isclose(abs(total)**2, law, rtol=1e-10)

# --- Film on a fixed electrode slab, all scattering real. The electrode's bulk
# structure is centrosymmetric; the slab, with unlike end planes, is not
n_cells, n_electrode, a_electrode, gap = 25, 50, 0.39, 0.20


def film_atoms(state, symmetric=True):
    atoms = []
    for n in range(n_cells + 1):
        for j in range(5):
            if n == n_cells and (z_parent[j] > 0.1 or not symmetric):
                continue
            atoms.append((Z[j], width[j],
                          (n + z_parent[j] + state * shift[j]) * c))
    return np.array(atoms)


electrode = []
for m in range(n_electrode):
    top = -gap - m * a_electrode
    electrode += [(44., .020, top), (8., .028, top), (8., .028, top),
                  (38., .020, top - a_electrode / 2),
                  (8., .028, top - a_electrode / 2)]
electrode = np.array(electrode)


def wave(atoms, q):
    charge, s, z = atoms.T
    return np.sum(charge * np.exp(-(q * s)**2 / 2 + 1j * q * z))


film_centre = n_cells * c / 2
film_up, film_down = film_atoms(1), film_atoms(-1)
inverted = np.sort(2 * film_centre - film_up[:, 2])
assert np.allclose(inverted, np.sort(film_down[:, 2]))


def reference_intensities(L):
    q = 2 * np.pi * L / c
    E = wave(electrode, q)
    return [abs(E + wave(f, q))**2 for f in (film_up, film_down)]


for L in (0.97, 1.0, 1.5, 2.0, 2.04, 3.0):
    q = 2 * np.pi * L / c
    i_up, i_down = reference_intensities(L)
    back = np.exp(-1j * q * film_centre)
    E, A = wave(electrode, q) * back, wave(film_up, q) * back
    law = 4 * abs(E) * abs(A) * np.sin(np.angle(E)) * np.sin(np.angle(A))
    assert np.isclose(i_up - i_down, law, rtol=1e-7, atol=1e-6 * i_up)
    assert np.isclose(abs(A)**2, abs(wave(film_down, q))**2, rtol=1e-8)
    whole = np.vstack([electrode, film_up])
    whole[:, 2] *= -1
    assert np.isclose(abs(wave(whole, q))**2, i_up, rtol=1e-8)
reference_contrast = [contrast(*reference_intensities(L)) for L in (1, 2, 3)]
assert max(np.abs(reference_contrast)) > 0.01


def termination_contrast(L):
    q = 2 * np.pi * L / c
    return contrast(*[abs(wave(film_atoms(s, False), q))**2 for s in (1, -1)])


assert abs(termination_contrast(1.0)) < 1e-9
assert abs(termination_contrast(1.5)) > 1e-3

# --- Fast electrons, one row of 00l beams, beam perpendicular to c
electron_keV, thickness = 200.0, 10.0
rest = sc.m_e * sc.c**2
gamma = 1 + electron_keV * 1e3 * sc.e / rest
speed = sc.c * np.sqrt(1 - 1 / gamma**2)
K = gamma * sc.m_e * speed / sc.hbar * 1e-9
interaction = sc.e / (sc.hbar * speed) * 1e-9
charge_factor = sc.e / sc.epsilon_0 * 1e9


def potential(l, state):
    if l == 0:
        return 0j
    G = 2 * np.pi * l / c
    z = z_parent + state * shift
    return (charge_factor / (volume * G**2)
            * np.sum((Z - f_zero(G)) * np.exp(-2j * np.pi * l * z)))


G_test = 2 * np.pi / c
radial = quad(lambda r: charge_factor * Z[0] * erfc(r / (np.sqrt(2) * width[0]))
              * np.sin(G_test * r) / G_test, 0, 0.3, epsabs=1e-12)[0]
assert np.isclose(radial, charge_factor * (Z[0] - f_zero(G_test)[0])
                  / G_test**2, rtol=1e-7)


def beam_matrix(state, l_max):
    ls = np.arange(-l_max, l_max + 1)
    U = np.array([[interaction * potential(g - h, state) for h in ls]
                  for g in ls])
    return U, U - np.diag((2 * np.pi * ls / c)**2 / (2 * K))


def electron_intensity(state, t, l_max):
    matrix = beam_matrix(state, l_max)[1]
    return abs(expm(1j * t * matrix)[:, l_max])**2


# The cubic law holds for any fixed beam set; both sides use the same one
t_thin, thin_max = 0.02, 10
thin_up, thin_down = [electron_intensity(s, t_thin, thin_max) for s in (1, -1)]
U = beam_matrix(1, thin_max)[0]
for l in (1, 2):
    g = thin_max + l
    double = np.sum(U[g, :] * U[:, thin_max])
    law = -2 * t_thin**3 * np.imag(np.conj(U[g, thin_max]) * double)
    assert np.isclose(thin_up[g] - thin_down[g], law, rtol=0.02)
# Point nuclei give slowly falling coefficients, so a thick crystal needs
# many more beams; the low orders are compared with a still wider set
top, wide = 30, 42
thick_up, thick_down = [electron_intensity(s, thickness, top) for s in (1, -1)]
wide_up, wide_down = [electron_intensity(s, thickness, wide) for s in (1, -1)]
assert np.isclose(thick_up.sum(), 1) and np.isclose(thick_down.sum(), 1)
assert np.allclose(thick_up, thick_down[::-1], atol=1e-11)
assert np.allclose(wide_up[wide - 3:wide + 4], thick_up[top - 3:top + 4],
                   atol=1e-4)
electron_contrast = np.array([contrast(thick_up[top + l], thick_down[top + l])
                              for l in (1, 2, 3)])
wide_contrast = np.array([contrast(wide_up[wide + l], wide_down[wide + l])
                          for l in (1, 2, 3)])
beam_change = max(abs(wide_contrast - electron_contrast))
assert max(np.abs(electron_contrast)) > 0.01

# --- Polarization and sizes of neglected effects
to_uC_cm2 = sc.e * 1e18 * 100
assert abs(born_charge.sum()) < 1e-12
polarization = np.sum(born_charge * shift) * c / volume * to_uC_cm2
# Reflection amplitude of a thin sheet, checked against an exact uniform slab
kz, rho_slab, d_slab = 7.0, 1000.0, 1e-3
kz_in = np.sqrt(kz**2 - 4 * np.pi * r_e * rho_slab)
r_face = (kz - kz_in) / (kz + kz_in)
turn = np.exp(2j * kz_in * d_slab)
r_slab = r_face * (1 - turn) / (1 - r_face**2 * turn)
assert np.isclose(abs(r_slab), 4 * np.pi * r_e * rho_slab * d_slab / (2 * kz),
                  rtol=1e-2)
q_one = q_length((0, 0, 1))
peak_reflectivity = (n_cells * 4 * np.pi * r_e
                     * abs(structure_factor((0, 0, 1))) / (q_one * a**2))**2
sin_one = q_one * wavelength / (4 * np.pi)
absorption = 2 * r_e * wavelength * f2.sum() / volume
absorbed = 1 - np.exp(-absorption * 2 * n_cells * c / sin_one)
field_MV_cm, d33_pm_V, susceptibility = 0.1, 60.0, 100.0
field = field_MV_cm * 1e8
strain = d33_pm_V * 1e-12 * field
two_theta = [2 * np.degrees(np.arcsin(3 * wavelength / (2 * c * (1 + s))))
             for s in (strain, -strain)]
splitting = abs(two_theta[1] - two_theta[0])
theta_three = np.arcsin(3 * wavelength / (2 * c))
peak_width = np.degrees(wavelength / (n_cells * c * np.cos(theta_three)))
induced = sc.epsilon_0 * susceptibility * field * 100
relative = induced / polarization
field_contrast = [contrast(intensity((0, 0, l), 1 + relative, f1, 0),
                           intensity((0, 0, l), -1 + relative, f1, 0))
                  for l in (1, 2, 3, 4)]

print(f"cell a, c: {a:.2f}, {c:.2f} nm")
print("site order: A, B, O apical, O equatorial (2)")
print("electrons per atom:", Z.astype(int))
print("Gaussian widths (nm):", width)
print("shifts for up state (units of c):", shift)
print("f' (electrons):", f1)
print("f'' (electrons):", f2)
print("effective charges (e):", born_charge)
print(f"polarization, up state: {polarization:.1f} uC/cm2")
print(f"X-ray energy {energy_keV:.1f} keV, wavelength {wavelength:.4f} nm")
print("X-ray 00l, intensities in electrons^2 per cell:")
for l in (1, 2, 3, 4):
    hkl = (0, 0, l)
    F_real = structure_factor(hkl, 1, f1, 0)
    print(f"l={l} f''=0: I_up {intensity(hkl, 1, f1, 0):.2f}, "
          f"I_down {intensity(hkl, -1, f1, 0):.2f}, "
          f"phase of F_up {np.degrees(np.angle(F_real)):.2f} deg")
    up, down = intensity(hkl), intensity(hkl, -1)
    hot = contrast(intensity(hkl, rms=thermal_rms),
                   intensity(hkl, -1, rms=thermal_rms))
    print(f"l={l} with f'': I_up {up:.2f}, I_down {down:.2f}, "
          f"contrast {100 * contrast(up, down):.2f} %")
    print(f"l={l} contrast with thermal motion: {100 * hot:.2f} %")
print("thermal rms used (nm):", thermal_rms)
print(f"largest contrast, only B reversed: {100*max(partial_contrast):.2f} %")
print(f"oscillator f'' from absorbed power: {f2_from_power:.4f} (no unit)")
print(f"oscillator I(+d), I(-d): {i_pair[0]:.4f}, {i_pair[1]:.4f} (no unit)")
print(f"film: {n_cells} cells, {n_cells * c:.2f} nm")
print(f"electrode: {n_electrode} cells, {n_electrode * a_electrode:.2f} nm")
print(f"gap, electrode top plane to lowest A plane: {gap:.2f} nm")
for l, value in zip((1, 2, 3), reference_contrast):
    print(f"film + electrode, f''=0, L={l}: contrast {100 * value:.2f} %")
print("free film, unequal terminations, f''=0, L=1.5: contrast "
      f"{100 * termination_contrast(1.5):.2f} %")
print(f"electrons: {electron_keV:.0f} keV, thickness {thickness:.1f} nm")
print(f"interaction constant: {interaction:.6f} rad/(V nm)")
for l, value in zip((1, 2, 3), electron_contrast):
    print(f"electron 00{l}: I_up {thick_up[top + l]:.3e}, "
          f"I_down {thick_down[top + l]:.3e} of incident, "
          f"contrast {100 * value:.1f} %")
print(f"largest contrast change, beam order {top} to {wide}: "
      f"{100 * beam_change:.3f} percentage points")
print(f"X-ray 001 peak reflectivity of film: {peak_reflectivity:.2e}")
print(f"X-ray 001 absorbed along film path: {100 * absorbed:.2f} %")
print(f"field {field_MV_cm:.1f} MV/cm, d33 {d33_pm_V:.0f} pm/V, "
      f"susceptibility {susceptibility:.0f}")
print(f"003 splitting in 2theta under field: {splitting:.4f} deg")
print(f"003 film peak width in 2theta, rough: {peak_width:.2f} deg")
print(f"field-induced polarization: {induced:.3f} uC/cm2")
print("field-induced contrast, f''=0, l=1..4 (%):",
      np.round(100 * np.array(field_contrast), 2))
print("PASS")
```

Running it gives:

```
cell a, c: 0.39, 0.41 nm
site order: A, B, O apical, O equatorial (2)
electrons per atom: [82 22  8  8  8]
Gaussian widths (nm): [0.018 0.022 0.028 0.028 0.028]
shifts for up state (units of c): [ 0.   -0.04 -0.1  -0.1  -0.1 ]
f' (electrons): [-4.  0.  0.  0.  0.]
f'' (electrons): [8. 2. 0. 0. 0.]
effective charges (e): [ 4.   7.  -6.  -2.5 -2.5]
polarization, up state: 86.4 uC/cm2
X-ray energy 8.0 keV, wavelength 0.1550 nm
X-ray 00l, intensities in electrons^2 per cell:
l=1 f''=0: I_up 2481.09, I_down 2481.09, phase of F_up 10.95 deg
l=1 with f'': I_up 2584.12, I_down 2452.06, contrast 2.62 %
l=1 contrast with thermal motion: 2.66 %
l=2 f''=0: I_up 8141.56, I_down 8141.56, phase of F_up -15.58 deg
l=2 with f'': I_up 7932.33, I_down 8542.87, contrast -3.71 %
l=2 contrast with thermal motion: -3.76 %
l=3 f''=0: I_up 2239.99, I_down 2239.99, phase of F_up 15.13 deg
l=3 with f'': I_up 2321.18, I_down 2248.15, contrast 1.60 %
l=3 contrast with thermal motion: 1.69 %
l=4 f''=0: I_up 1788.32, I_down 1788.32, phase of F_up -14.68 deg
l=4 with f'': I_up 1817.21, I_down 1929.73, contrast -3.00 %
l=4 contrast with thermal motion: -3.45 %
thermal rms used (nm): [0.012 0.008 0.009 0.009 0.009]
largest contrast, only B reversed: 3.09 %
oscillator f'' from absorbed power: 1.3661 (no unit)
oscillator I(+d), I(-d): 9.7980, 5.8780 (no unit)
film: 25 cells, 10.25 nm
electrode: 50 cells, 19.50 nm
gap, electrode top plane to lowest A plane: 0.20 nm
film + electrode, f''=0, L=1: contrast -1.81 %
film + electrode, f''=0, L=2: contrast -0.91 %
film + electrode, f''=0, L=3: contrast 0.13 %
free film, unequal terminations, f''=0, L=1.5: contrast -34.77 %
electrons: 200 keV, thickness 10.0 nm
interaction constant: 0.007288 rad/(V nm)
electron 001: I_up 1.640e-02, I_down 5.240e-02 of incident, contrast -52.3 %
electron 002: I_up 1.810e-01, I_down 1.219e-01 of incident, contrast 19.5 %
electron 003: I_up 2.744e-03, I_down 9.342e-03 of incident, contrast -54.6 %
largest contrast change, beam order 30 to 42: 0.001 percentage points
X-ray 001 peak reflectivity of film: 3.73e-04
X-ray 001 absorbed along film path: 1.51 %
field 0.1 MV/cm, d33 60 pm/V, susceptibility 100
003 splitting in 2theta under field: 0.0947 deg
003 film peak width in 2theta, rough: 1.05 deg
field-induced polarization: 0.885 uC/cm2
field-induced contrast, f''=0, l=1..4 (%): [ 0.23 -0.44  0.61 -0.81]
PASS
```
